# How 4-4 and 4-5 transition energies grow with nuclear charge: a numerical check

```python
"""Result under test: at fixed electron number N and growing nuclear charge Z,
nonrelativistic energies obey E = Z^2 E0 + Z E1 + E2 + ..., E0 = -sum 1/(2 n^2).
Hence 4-4 gaps start at order Z, and 4-5 gaps start as (9/800) Z^2.
Symbols: n, l quantum numbers; r radius; k multipole order; U[k] Coulomb kernel.
Hartree atomic units inside; eV and nm for the tin example.
Example: one electron outside the frozen 36-electron core (Sn13+ at Z = 50).
"""
import numpy as np
from math import factorial, sqrt
from numpy.polynomial.legendre import Legendre, leggauss
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, eval_legendre
from pyscf import gto, scf, ao2mo

EV = const.physical_constants["Hartree energy in eV"][0]
EV_NM = const.h * const.c / const.e * 1e9
ALPHA = const.fine_structure

# Squares of the 3j symbols (l k m; 0 0 0) from Legendre integrals
gx, gw = leggauss(16)
LEG = [eval_legendre(k, gx) for k in range(8)]
def threej2(l, k, m):
    return 0.5 * np.sum(gw * LEG[l] * LEG[k] * LEG[m])
def orders(l, m):
    return range(abs(l - m), l + m + 1, 2)

# Radial finite elements on Gauss-Lobatto points
NP = 14
poly = Legendre.basis(NP - 1)
inner = np.sort(np.real(poly.deriv().roots()))
lob = np.concatenate(([-1.0], inner, [1.0]))
pl = poly(lob)
lobw = 2 / (NP * (NP - 1) * pl**2)
diff = lob[:, None] - lob[None, :] + np.eye(NP)
DER = pl[:, None] / (pl[None, :] * diff)
np.fill_diagonal(DER, 0)
np.fill_diagonal(DER, -DER.sum(axis=1))
STIFF = DER.T @ (lobw[:, None] * DER)

def mesh(radius, elements=10):
    edges = radius * (np.arange(elements + 1) / elements)**2
    size = elements * (NP - 1) + 1
    r, w, K = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for e in range(elements):
        ids = e * (NP - 1) + np.arange(NP)
        h = edges[e + 1] - edges[e]
        r[ids] = edges[e] + h * (lob + 1) / 2
        w[ids] += h * lobw / 2
        K[np.ix_(ids, ids)] += 2 / h * STIFF
    r, w, K = r[1:-1], w[1:-1], K[1:-1, 1:-1]
    return r, w, K / np.sqrt(np.outer(w, w))

def coulomb_kernels(r, w, K, radius):
    kernels = []
    for k in range(7):
        inv = np.linalg.inv(K + np.diag(k * (k + 1) / r**2))
        s = r * np.sqrt(w)
        x = (r / radius)**k
        kernels.append((2*k + 1) * inv / np.outer(s, s)
                       + np.outer(x, x) / radius)
    return kernels

def atom(Z, occupied, ncore):
    """Closed-shell Hartree-Fock; occupied maps l to number of filled shells."""
    radius = 130 / (Z - ncore)
    r, w, K = mesh(radius)
    U = coulomb_kernels(r, w, K, radius)
    P = {l: np.zeros_like(K) for l in occupied}
    old = None
    for _ in range(100):
        rho = np.zeros_like(r)
        for l in occupied:
            rho += (4*l + 2) * np.diag(P[l])
        direct = U[0] @ rho
        eps, vec = [], []
        for l in range(4):
            F = K / 2 + np.diag(l*(l + 1) / (2*r**2) - Z / r + direct)
            for m in occupied:
                for k in orders(l, m):
                    F -= (2*m + 1) * threej2(l, k, m) * U[k] * P[m]
            e, v = eigh(F)
            eps.append(e)
            vec.append(v)
        levels = np.concatenate([e[:5] for e in eps])
        if old is not None and np.max(abs(levels - old)) < 1e-10 * Z**2:
            return dict(r=r, K=K, U=U, eps=eps, vec=vec, direct=direct)
        old = levels
        for l, count in occupied.items():
            v = vec[l][:, :count]
            P[l] = 0.25 * P[l] + 0.75 * v @ v.T
    raise AssertionError("Hartree-Fock did not converge")

CORE = {0: 4, 1: 3, 2: 1}
def gaps(a):
    d4 = a["eps"][2][1]
    return np.array([a["eps"][3][0] - d4, a["eps"][3][1] - d4])

# First-order coefficients by direct quadrature over hydrogenic orbitals
t = np.linspace(1e-4, 15, 15001)
q = t**2
def hydrogenic(n, l):
    norm = sqrt((2/n)**3 * factorial(n-l-1) / (2*n*factorial(n+l)))
    x = 2 * q / n
    return norm * q * x**l * np.exp(-x/2) * eval_genlaguerre(n-l-1, 2*l+1, x)
def slater(k, dens1, dens2):
    low = cumulative_trapezoid(dens2 * q**k * 2*t, t, initial=0)
    up = cumulative_trapezoid(dens2 * q**(-k - 1.0) * 2*t, t, initial=0)
    pot = low * q**(-k - 1.0) + (up[-1] - up) * q**k
    return np.trapezoid(dens1 * pot * 2*t, t) if hasattr(np, "trapezoid") \
        else np.trapz(dens1 * pot * 2*t, t)
def first_order(n, l):
    u, total = hydrogenic(n, l), 0.0
    for m, count in CORE.items():
        for nb in range(m + 1, m + 1 + count):
            b = hydrogenic(nb, m)
            exch = sum(threej2(l, k, m) * slater(k, u*b, u*b)
                       for k in orders(l, m))
            total += (4*m + 2) * (slater(0, u*u, b*b) - exch / 2)
    return total
e4d, e4f, e5f = first_order(4, 2), first_order(4, 3), first_order(5, 3)
linear = np.array([e4f - e4d, e5f - e4d])

# Large-Z Hartree-Fock gaps, fitted with free Z^2, Z, 1 and 1/Z terms
bigZ = np.array([1000., 2000., 4000., 8000.])
big = np.array([gaps(atom(Z, CORE, 36)) for Z in bigZ])
coef = np.linalg.solve(np.vander(1/bigZ, increasing=True),
                       big / bigZ[:, None]**2)
assert abs(coef[0, 0]) < 1e-7
assert abs(coef[0, 1] - 9/800) < 1e-7
assert np.max(abs(coef[1] - linear)) < 2e-4
assert linear[0] > 0.01
big_exp = np.log(big[3] / big[2]) / np.log(2)
assert np.max(abs(big_exp - [1, 2])) < 0.03

# Degenerate mixing: two electrons, singlet S, barred from n < 4
def pair_levels(Z):
    a = atom(Z, {}, 0)
    orb = [a["vec"][l][:, 3-l:8-l] for l in range(4)]
    en = [a["eps"][l][3-l:8-l] for l in range(4)]
    H = np.diag(np.concatenate([np.add.outer(e, e).ravel() for e in en]))
    for l in range(4):
        for m in range(4):
            d = np.einsum("ia,ic->aci", orb[l], orb[m])
            V = 0
            for k in orders(l, m):
                V = V + threej2(l, k, m) * np.einsum(
                    "aci,bdi->abcd", d @ a["U"][k], d)
            H[25*l:25*l+25, 25*m:25*m+25] += (
                sqrt((2*l+1) * (2*m+1)) * V.reshape(25, 25))
    return (eigh(H, eigvals_only=True)[:4] + Z**2 / 16) / Z
pair_limit = 2 * pair_levels(2000.) - pair_levels(1000.)
W = np.zeros((4, 4))
four = [hydrogenic(4, l) for l in range(4)]
for l in range(4):
    for m in range(4):
        dens = four[l] * four[m]
        W[l, m] = sqrt((2*l+1) * (2*m+1)) * sum(
            threej2(l, k, m) * slater(k, dens, dens) for k in orders(l, m))
mixed = np.linalg.eigvalsh(W)
assert np.max(abs(pair_limit - mixed)) < 2e-5
assert np.max(abs(np.sort(np.diag(W)) - mixed)) > 1e-3

# Counterexample: beta/r^2 keeps the Z^2 scaling but removes l-degeneracy
beta = 0.1
def split_gap(Z):
    r, w, K = mesh(130 / Z)
    e = [eigh(K/2 + np.diag((l*(l+1)/2 + beta)/r**2 - Z/r),
              eigvals_only=True)[3-l] for l in (2, 3)]
    return (e[1] - e[0]) / Z**2
counter = [split_gap(10.), split_gap(23.)]
lam = [(-1 + sqrt(1 + 4*(l*(l+1) + 2*beta))) / 2 for l in (2, 3)]
known = [-0.5 / (4 - l + x)**2 for l, x in zip((2, 3), lam)]
assert np.max(abs(np.array(counter) - (known[1] - known[0]))) < 1e-6
assert abs(counter[0]) > 1e-5

# Relativistic operators, checked against exact one-electron Dirac levels
def mass_velocity(a, l, index):
    v = a["vec"][l][:, index]
    p2v = a["K"] @ v + l*(l+1) / a["r"]**2 * v
    return -ALPHA**2 / 8 * (p2v @ p2v)
def spin_orbit(a, Z, l, index):
    v, r = a["vec"][l][:, index], a["r"]
    slope = Z / r**2 + CubicSpline(r, a["direct"])(r, 1)
    return ALPHA**2 / 2 * np.sum(v**2 * slope / r) * (l + 0.5)
def dirac(Z, n, kappa):
    g = sqrt(kappa**2 - (Z*ALPHA)**2)
    return ((1 + (Z*ALPHA / (n - kappa + g))**2)**-0.5 - 1) / ALPHA**2
bare = atom(10., {}, 0)
mv = []
for l in (2, 3):
    lo, hi = dirac(10., 4, l), dirac(10., 4, l + 1)
    mean = (2*l*lo + (2*l + 2)*hi) / (4*l + 2)
    mv.append(mass_velocity(bare, l, 3-l))
    assert abs(mv[-1] / (mean + 100/32) - 1) < 0.02
    assert abs(spin_orbit(bare, 10., l, 3-l) / (hi - lo) - 1) < 0.02
rel4 = (mv[1] - mv[0]) / 10**4
crossing = (linear[0] / rel4)**(1/3)

# Tin and its isoelectronic sequence
seqZ = [50., 60., 70., 80.]
seq_atoms = [atom(Z, CORE, 36) for Z in seqZ]
seq = np.array([gaps(a) for a in seq_atoms])
tin = seq_atoms[0]
seq_exp = np.log(seq[-1] / seq[0]) / np.log(80 / 50)
so_tin = [spin_orbit(tin, 50., 2, 1), spin_orbit(tin, 50., 3, 0)]

# Independent Gaussian-basis check and sizes of neglected effects
basis = []
for l, start, ratio, count in ((0, .4, 2.5, 15), (1, .3, 2.5, 12),
                               (2, .35, 2.4, 10), (3, .2, 2.4, 7)):
    basis += [[l, [start * ratio**i, 1.0]] for i in range(count)]
mol = gto.M(atom="Sn 0 0 0", charge=14, spin=0, basis={"Sn": basis},
            verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-8
mf.kernel()
rel = scf.RHF(mol).sfx2c1e()
rel._eri = mf._eri
rel.conv_tol = 1e-8
rel.kernel(mf.make_rdm1())
assert mf.converged and rel.converged
loc, overlap = mol.ao_loc_nr(), mol.intor("int1e_ovlp")
def block(field, l):
    ids = [loc[i] for i in range(mol.nbas) if mol.bas_angular(i) == l]
    e, v = eigh(field[np.ix_(ids, ids)], overlap[np.ix_(ids, ids)])
    full = np.zeros((mol.nao_nr(), 1))
    full[ids, 0] = v[:, 0]
    return e, full
def gaussian_gaps(field):
    d, f = block(field, 2)[0], block(field, 3)[0]
    return np.array([f[0] - d[1], f[1] - d[1]])
fock = mf.get_fock()
gauss = gaussian_gaps(fock)
scalar_shift = gaussian_gaps(rel.get_fock()) - gauss
# Finite Gaussian basis: agreement to 0.02 Hartree is its expected accuracy
assert np.max(abs(gauss - seq[0])) < 0.02
assert np.ptp(mf.mo_energy[18:23]) < 1e-4
assert np.ptp(mf.mo_energy[15:18]) < 1e-4
p4, d4 = mf.mo_coeff[:, 15:18], mf.mo_coeff[:, 18:23]
f4 = block(fock, 3)[1]
x = ao2mo.general(mf._eri, (f4, d4, p4, d4), compact=False).reshape(5, 3, 5)
coupling = sqrt(np.sum(2*x**2 - x * x.transpose(2, 1, 0)))

print("FIRST-ORDER COEFFICIENTS, 36-electron core (Hartree)")
print(f"e1(4d), e1(4f), e1(5f): {e4d:.5f} {e4f:.5f} {e5f:.5f}")
for i, name in enumerate(("4d-4f", "4d-5f")):
    print(f"{name} linear coefficient, quadrature: {linear[i]:.5f}")
    print(f"{name} linear coefficient, HF fit: {coef[1, i]:.5f}")
    print(f"{name} Z^2 coefficient, HF fit: {coef[0, i]:.8f}")
    print(f"{name} growth exponent, Z 4000-8000: {big_exp[i]:.4f}")
print(f"9/800 = {9/800:.8f} Hartree")
print("TWO ELECTRONS BARRED FROM n<4: energy/Z at order Z (Hartree)")
print("Mixed, matrix:", np.array2string(mixed, precision=5))
print("Mixed, CI limit:", np.array2string(pair_limit, precision=5))
print("Unmixed 4s2,4p2,4d2,4f2:", np.array2string(np.diag(W), precision=5))
print(f"COUNTEREXAMPLE beta = {beta} (Hartree bohr^2)")
print(f"4d-4f gap/Z^2, Z=10 and 23: {counter[0]:.7f} {counter[1]:.7f} Hartree")
print("NONRELATIVISTIC SEQUENCE N=37: Z, 4d-4f (eV), 4d-5f (eV)")
for Z, g in zip(seqZ, seq):
    print(f"{Z:.0f} {g[0]*EV:.2f} {g[1]*EV:.2f}")
steps = np.diff(seq, axis=0) * EV
print("4d-4f increments (eV):", np.array2string(steps[:, 0], precision=2))
print("4d-5f increments (eV):", np.array2string(steps[:, 1], precision=2))
print(f"Mean exponents, Z 50-80: {seq_exp[0]:.3f} {seq_exp[1]:.3f}")
print("TIN Sn13+, Z=50")
for i, name in enumerate(("4d-4f", "4d-5f")):
    terms = [coef[0, i]*2500*EV, coef[1, i]*50*EV, coef[2, i]*EV]
    print(f"{name} wavelength: {EV_NM/(seq[0, i]*EV):.2f} nm")
    print(f"{name} Z^2, Z, constant terms (eV): "
          f"{terms[0]:.1f} {terms[1]:.1f} {terms[2]:.1f}")
    print(f"{name} sum of three terms: {sum(terms):.1f} eV")
    print(f"{name} Gaussian-basis gap: {gauss[i]*EV:.2f} eV")
    print(f"{name} scalar relativistic shift: {scalar_shift[i]*EV:.2f} eV")
print(f"Spin-orbit splitting 4d, 4f (direct field, no exchange): {so_tin[0]*EV:.2f} {so_tin[1]*EV:.2f} eV")
print(f"Coupling of 4p6 4f to 4p5 4d2: {coupling*EV:.2f} eV")
print(f"Bare 4d-4f relativistic coefficient of Z^4: {rel4:.3e} Hartree")
print(f"Z where it equals the linear term: {crossing:.0f}")
print("tests ok")
```

It prints:

```
FIRST-ORDER COEFFICIENTS, 36-electron core (Hartree)
e1(4d), e1(4f), e1(5f): 1.82535 1.97393 1.31660
4d-4f linear coefficient, quadrature: 0.14858
4d-4f linear coefficient, HF fit: 0.14858
4d-4f Z^2 coefficient, HF fit: 0.00000000
4d-4f growth exponent, Z 4000-8000: 1.0043
4d-5f linear coefficient, quadrature: -0.50874
4d-5f linear coefficient, HF fit: -0.50874
4d-5f Z^2 coefficient, HF fit: 0.01125000
4d-5f growth exponent, Z 4000-8000: 2.0082
9/800 = 0.01125000 Hartree
TWO ELECTRONS BARRED FROM n<4: energy/Z at order Z (Hartree)
Mixed, matrix: [0.02627 0.03686 0.05429 0.0842 ]
Mixed, CI limit: [0.02627 0.03686 0.05429 0.0842 ]
Unmixed 4s2,4p2,4d2,4f2: [0.03727 0.0469  0.05306 0.06439]
COUNTEREXAMPLE beta = 0.1 (Hartree bohr^2)
4d-4f gap/Z^2, Z=10 and 23: -0.0001710 -0.0001710 Hartree
NONRELATIVISTIC SEQUENCE N=37: Z, 4d-4f (eV), 4d-5f (eV)
50 82.10 160.00
60 130.48 358.54
70 174.96 618.28
80 217.87 939.18
4d-4f increments (eV): [48.37 44.48 42.91]
4d-5f increments (eV): [198.54 259.75 320.89]
Mean exponents, Z 50-80: 2.076 3.766
TIN Sn13+, Z=50
4d-4f wavelength: 15.10 nm
4d-4f Z^2, Z, constant terms (eV): 0.0 202.2 -95.0
4d-4f sum of three terms: 107.1 eV
4d-4f Gaussian-basis gap: 82.14 eV
4d-4f scalar relativistic shift: 0.07 eV
4d-5f wavelength: 7.75 nm
4d-5f Z^2, Z, constant terms (eV): 765.3 -692.2 87.8
4d-5f sum of three terms: 160.9 eV
4d-5f Gaussian-basis gap: 160.26 eV
4d-5f scalar relativistic shift: -1.03 eV
Spin-orbit splitting 4d, 4f (direct field, no exchange): 1.62 0.22 eV
Coupling of 4p6 4f to 4p5 4d2: 10.45 eV
Bare 4d-4f relativistic coefficient of Z^4: 4.755e-08 Hartree
Z where it equals the linear term: 146
tests ok
```
